# Comparator-offset tolerance of a one-and-a-half-bit cyclic column converter

**Result.** A column converter turns an input voltage $V_{\rm in}$ into the residue $2V_{\rm in}-DV_r$ with $D\in\{-1,0,1\}$ and nominal thresholds $\pm V_r/4$. If each threshold error is at most $V_r/4$ in magnitude, every residue of an input in $[-V_r,V_r)$ stays in $[-V_r,V_r)$. If the last residue is then resolved by a comparator with its threshold at zero, the decoded word does not depend on the threshold errors.

**Conventions and premises.** The column voltage $V_0$ lies in $[-V_r,V_r)$, with $V_r>0$. Cycle $k=1,\dots,N$ turns $V_{k-1}$ into a digit $D_k$ and a residue
$$V_k=2V_{k-1}-D_kV_r .$$
The gain of two and the reference $V_r$ are free of error, and noise on the residues is left out. Two comparators with thresholds
$$T_+=\tfrac{V_r}{4}+e_+,\qquad T_-=-\tfrac{V_r}{4}+e_-$$
each output 1 if the voltage is at or above their threshold and 0 otherwise. The digit is the sum of the two outputs minus 1. The errors $e_\pm$ may differ from cycle to cycle and from column to column.

After cycle $N$, a final comparator gives $b=1$ if $V_N\ge 0$ and $b=0$ otherwise. The word is
$$C=2^N+S+b-1,\qquad S=\sum_{k=1}^{N}2^{N-k}D_k ,$$
and one step of the word corresponds to the voltage $\Delta=V_r/2^N$.

## Problem 1: One cycle within the tolerance

Show that $|e_+|\le V_r/4$ and $|e_-|\le V_r/4$ keep the residue of every $V_{\rm in}\in[-V_r,V_r)$ in $[-V_r,V_r)$.

**Solution.** The two bounds are equivalent to
$$0\le T_+\le \tfrac{V_r}{2},\qquad -\tfrac{V_r}{2}\le T_-\le 0 .$$
Hence $T_-\le T_+$, and the digit rises from $-1$ to $0$ at $T_-$ and from $0$ to $1$ at $T_+$. Each digit has its own interval of inputs and of residues:

| Digit | Input interval | Residue interval |
|---|---|---|
| $-1$ | $[-V_r,\,T_-)$ | $[-V_r,\;2T_-+V_r)$ |
| $0$ | $[T_-,\,T_+)$ | $[2T_-,\;2T_+)$ |
| $1$ | $[T_+,\,V_r)$ | $[2T_+-V_r,\;V_r)$ |

The first residue interval lies in the range because $T_-\le0$. The second does because $T_-\ge-V_r/2$ and $T_+\le V_r/2$. The third does because $T_+\ge0$. An empty input interval, as for $T_-=T_+=0$, adds no residue. ∎

## Problem 2: The bound cannot be widened

Show that if one threshold error exceeds $V_r/4$ in magnitude while the other threshold is nominal, some input in the range has a residue outside it.

**Solution.** There are four cases, and each has a non-empty interval of offending inputs:

| Error | Offending inputs | Digit | Residue |
|---|---|---|---|
| $e_+>V_r/4$ | $V_r/2\le V_{\rm in}<\min(T_+,V_r)$ | $0$ | $2V_{\rm in}\ge V_r$ |
| $e_+<-V_r/4$ | $\max(T_+,-V_r/4)\le V_{\rm in}<0$ | $1$ | $2V_{\rm in}-V_r<-V_r$ |
| $e_->V_r/4$ | $0\le V_{\rm in}<\min(T_-,V_r/4)$ | $-1$ | $2V_{\rm in}+V_r\ge V_r$ |
| $e_-<-V_r/4$ | $\max(T_-,-V_r)\le V_{\rm in}<-V_r/2$ | $0$ | $2V_{\rm in}<-V_r$ |

Every residue in the last column lies outside $[-V_r,V_r)$. The permitted interval for $T_+$ is therefore $[0,V_r/2]$. Its midpoint $V_r/4$ gives the largest symmetric tolerance, and the same holds for $T_-$ with the signs reversed. ∎

## Problem 3: What the digits record

Show that after $N$ cycles, whatever the thresholds,
$$V_0=\Delta\left(S+\frac{V_N}{V_r}\right).$$

**Solution.** The claim is equivalent to
$$V_N=2^NV_0-V_r\sum_{k=1}^{N}2^{N-k}D_k .$$
For $N=1$ this is the residue formula. If it holds for $N$, then
$$V_{N+1}=2V_N-D_{N+1}V_r=2^{N+1}V_0-V_r\sum_{k=1}^{N}2^{N+1-k}D_k-D_{N+1}V_r ,$$
which is the formula for $N+1$. Division by $2^N$ gives the claim.

The derivation uses the residue formula and no property of the thresholds. Changed decisions may alter $S$ and $V_N$, but for a given $V_0$ the sum $S+V_N/V_r$ keeps its value. ∎

## Problem 4: The word does not depend on the threshold errors

Show that, with all threshold errors within $V_r/4$,
$$C=\left\lfloor 2^N\left(1+\frac{V_0}{V_r}\right)\right\rfloor ,$$
and that $C$ is a word of $N+1$ bits.

**Solution.** Problem 1, applied cycle after cycle, gives $-1\le V_N/V_r<1$. Problem 3 gives $V_0/\Delta=S+V_N/V_r$ with integer $S$.

- If $b=1$, then $0\le V_N/V_r<1$ and $\lfloor V_0/\Delta\rfloor=S$.
- If $b=0$, then $-1\le V_N/V_r<0$ and $\lfloor V_0/\Delta\rfloor=S-1$.

Both cases read $\lfloor V_0/\Delta\rfloor=S+b-1$. Adding the integer $2^N$ gives the stated formula. Since $0\le 1+V_0/V_r<2$, the word runs from $0$ to $2^{N+1}-1$, which takes $N+1$ bits.

The right-hand side contains no threshold. Two columns with different errors $e_\pm$ within the tolerance thus give the same word for the same $V_0$. Under the premises, these errors add no column fixed-pattern noise. ∎

## Problem 5: Offset of the final comparator

Let the final comparator switch at $\delta$ instead of zero, with $|\delta|<V_r$. Show that the word is then wrong by at most one step, and that a wrong word requires $V_0$ to lie within $|\delta|/2^N$ of a code edge.

**Solution.** The bit $b$ changes if $V_N$ lies between zero and $\delta$. For $\delta>0$ and $0\le V_N<\delta$, it is $0$ instead of $1$, and the word is one step low. For $\delta<0$ and $\delta\le V_N<0$, it is $1$ instead of $0$, and the word is one step high. For all other $V_N$ the word is unchanged.

By Problem 3, the distance of $V_0$ from the code edge $S\Delta$ is
$$|V_0-S\Delta|=\frac{|V_N|}{2^N}\le\frac{|\delta|}{2^N}=\frac{|\delta|}{V_r}\,\Delta .$$
The final offset is thus divided by $2^N$ when it is referred to the input. ∎

## Problem 6: Words lost beyond the tolerance

In the first cycle let $e_+=V_r/4+\eta$ with $0<\eta<V_r/2$. All other threshold errors are within the tolerance, the final comparator switches at zero, and the residue formula also holds outside the range. Show that $\lfloor\eta/\Delta\rfloor$ words never occur.

**Solution.** The faulty threshold is $T_+=V_r/2+\eta$. Take $V_r/2\le V_0<T_+$. Then $D_1=0$ and $V_1=2V_0\ge V_r$. Each later upper threshold is at most $V_r/2$, so $D_2=1$ and $V_2=2V_1-V_r\ge V_r$. The argument repeats up to cycle $N$. Thus $D_2=\dots=D_N=1$ and $b=1$, which gives
$$S=2^{N-1}-1,\qquad C=2^N+2^{N-1}-1 .$$
All inputs in this interval share that one word.

For $V_0<V_r/2$ and for $V_0\ge T_+$ the first residue stays in the range, so Problem 4 gives the word. Below $V_r/2$ it is at most $2^N+2^{N-1}-1$. At $V_0=T_+$ it is
$$\left\lfloor2^N\left(\tfrac32+\frac{\eta}{V_r}\right)\right\rfloor=2^N+2^{N-1}+\left\lfloor\frac{\eta}{\Delta}\right\rfloor ,$$
and it does not fall as $V_0$ increases. The $\lfloor\eta/\Delta\rfloor$ words between these two values have no input. ∎

## Problem 7: A two-stage cyclic pipeline

A column converter has $V_r$ = 0.6 V and delivers 12 bits. In this model the first stage makes cycles 1 to 6 and passes its residue unchanged to the second stage. The second stage makes cycles 7 to 11 and the final decision.

The assumed threshold errors are:

- first stage: upper threshold raised by 120 mV, lower threshold raised by 130 mV;
- second stage: upper threshold lowered by 140 mV, lower threshold lowered by 110 mV.

Find the tolerance and the voltage step. Convert $V_0$ = 223 mV with nominal and with displaced thresholds. Then find the effect of an assumed final-comparator offset of 60 mV, and that of an assumed upper-threshold error of +180 mV in the first cycle alone, with all other errors within the tolerance and the final threshold at zero.

**Solution.** *Tolerance and step.* Twelve bits require $N=11$. The tolerance is $V_r/4$ = 150 mV for each of the four thresholds. The step is $\Delta=V_r/2^{11}$ = 0.293 mV, so the tolerance equals 512 steps. All four assumed errors are smaller than the tolerance.

*Conversion.* The recursion gives the following digits. The last column is the residue with displaced thresholds.

| Cycle $k$ | Stage | $D_k$, nominal | $D_k$, displaced | $V_k$, displaced (mV) |
|---|---|---|---|---|
| 1 | first | 1 | 0 | 446 |
| 2 | first | -1 | 1 | 292 |
| 3 | first | 1 | 1 | -16 |
| 4 | first | 0 | 0 | -32 |
| 5 | first | 0 | -1 | 536 |
| 6 | first | 0 | 1 | 472 |
| 7 | second | 0 | 1 | 344 |
| 8 | second | -1 | 1 | 88 |
| 9 | second | 0 | 1 | -424 |
| 10 | second | 1 | -1 | -248 |
| 11 | second | -1 | 0 | -496 |

Every displaced residue stays within the range. The digit sums and final bits combine as follows:

| Thresholds | $S$ | $b$ | $C=2^{11}+S+b-1$ |
|---|---|---|---|
| nominal | 761 | 1 | 2809 |
| displaced | 762 | 0 | 2809 |

The digit sums differ by one, the final bits differ by one in the opposite sense, and the words agree. The formula of Problem 4 gives the same word, 2809.

*Final comparator.* By Problem 5, its offset of 60 mV affects inputs within 0.0293 mV of a code edge. This is 0.100 of a step.

*Error beyond the tolerance.* An error of 180 mV exceeds the tolerance by $\eta$ = 30 mV. By Problem 6, inputs from 300 mV up to the faulty threshold at 330 mV all give the word 3071. At the threshold the word jumps to 3174, and 102 words are lost.

Within the stated premises, the four thresholds of this pipeline thus need no trimming as long as each lies within 150 mV of its nominal value. ∎